# Choosing the k-mesh for linear-triangle densities of states

## Definitions and conventions

The setting discussed here is the number \(N\) of mesh divisions along each reciprocal vector when a two-dimensional density of states (DOS) is computed by linear interpolation on triangles. The test band has one orbital per site of a triangular lattice with constant \(a\), hopping \(-t\) to the six nearest neighbours (\(t>0\)), and zero on-site energy. The algebra uses atomic units.

The lattice vectors \(\mathbf a_1,\mathbf a_2\) have length \(a\) and enclose 60°, so \(\mathbf a_1-\mathbf a_2\) also joins neighbours. With \(\theta_i=\mathbf k\cdot\mathbf a_i\), the pairs \(\pm\boldsymbol\delta\) give

\[
E(\mathbf k)=-2t[\cos\theta_1+\cos\theta_2+\cos(\theta_1-\theta_2)].
\]

The cell area is \(A_c=\sqrt3a^2/2\). The DOS and the state count, per cell and per spin, are

\[
D(E)=\frac{A_c}{4\pi^2}\int_{\rm BZ}d^2k\,\delta(E-E(\mathbf k)),\qquad n(E)=\int_{-\infty}^{E}D\,dE'.
\]

## What a correct DOS must show

The matrix of second derivatives is \(H=2t\sum_{\boldsymbol\delta}\cos(\mathbf k\cdot\boldsymbol\delta)\,\boldsymbol\delta\boldsymbol\delta^T\), summed over \(\mathbf a_1,\mathbf a_2,\mathbf a_1-\mathbf a_2\), for which \(\sum\boldsymbol\delta\boldsymbol\delta^T=\tfrac32a^2I\).

- At Γ all cosines are 1: \(E=-6t\), \(H=3ta^2I\), a minimum.
- At K and K′ all are \(-\tfrac12\): \(E=3t\), \(H=-\tfrac32ta^2I\), two maxima.
- At M, for example \((\theta_1,\theta_2)=(\pi,0)\), they are \(-1,1,-1\): \(E=2t\) and \(H=2t(2\mathbf a_2\mathbf a_2^T-\tfrac32a^2I)\). The eigenvalues are \(ta^2\) and \(-3ta^2\), so the three M points are saddles.

At an extremum, an energy distance \(\varepsilon\) encloses an ellipse of area \(2\pi\varepsilon/\sqrt{\det H}\). Its derivative times \(A_c/4\pi^2\) is a step \(A_c/(2\pi\sqrt{\det H})\). Thus

\[
D_\Gamma=\frac{\sqrt3}{12\pi t},\qquad D_K=2\,\frac{\sqrt3/2}{2\pi(3/2)t}=\frac{\sqrt3}{3\pi t}.
\]

At a saddle, \(\varepsilon=\tfrac12(h_1x^2-h_2y^2)\). Put \(p,q=\sqrt{h_1/2}\,x\pm\sqrt{h_2/2}\,y\). Then \(\varepsilon=pq\) and \(dx\,dy=dp\,dq/\sqrt{h_1h_2}\). With a cutoff \(L\) on \(|p|,|q|\),

\[
\int dp\,dq\,\delta(\varepsilon-pq)=2\int_{|\varepsilon|/L}^{L}\frac{dp}{p}=2\ln\frac{L^2}{|\varepsilon|}.
\]

Here \(\sqrt{h_1h_2}=\sqrt3ta^2\). Three saddles therefore give a logarithm with coefficient

\[
c=3\,\frac{A_c}{4\pi^2}\frac{2}{\sqrt3ta^2}=\frac{3}{4\pi^2t}.
\]

The constant inside the logarithm requires the whole band.

## The exact reference

Set \(\theta_1=Y+X\) and \(\theta_2=Y-X\). Then \(E=-2t(\cos2X+2\cos X\cos Y)\), and averaging over \(X,Y\in[0,2\pi)\) covers the cell uniformly, twice. At fixed \(X\) the allowed fraction of \(Y\) is an arccosine:

\[
n(E)=\frac{2}{\pi^2}\int_0^{\pi/2}dX\,\arccos\!\left[\frac{-E-2t\cos2X}{4t\cos X}\right],
\]

with the argument clipped to \([-1,1]\). Exact counts quoted below use this integral, evaluated by the midpoint rule.

For the DOS, two values of \(Y\) satisfy the delta function, each with weight \(1/|4t\cos X\sin Y|\). The four quarters of the \(X\) range are equal. With \(s=\cos^2X\), \(|dX|=ds/[2\sqrt{s(1-s)}]\), so

\[
D=\frac1{\pi^2}\int\frac{ds}{\sqrt{s(1-s)[16t^2s-(E-2t+4ts)^2]}}.
\]

The square bracket equals \(16t^2(s-s_-)(s_+-s)\), where

\[
s_\pm=(r\pm\tfrac12)^2,\qquad r=\sqrt{\frac{3t-E}{4t}}.
\]

Let \(\gamma=s_-\), and let \(\beta<\alpha\) be the ordered pair formed from 1 and \(s_+\). The integral runs from \(\gamma\) to \(\beta\). Substituting \(s=\beta\gamma/[\beta-(\beta-\gamma)\sin^2\phi]\) turns it into

\[
\int_\gamma^\beta\!\frac{ds}{\sqrt{s(s-\gamma)(\beta-s)(\alpha-s)}}
=\frac{2}{\sqrt{\beta(\alpha-\gamma)}}\int_0^{\pi/2}\!\frac{d\phi}{\sqrt{1-m\sin^2\phi}},
\]

with \(m=\alpha(\beta-\gamma)/[\beta(\alpha-\gamma)]\). The last integral is the complete elliptic integral \(K(m)\). Since \(1-s_-=(\tfrac32-r)(\tfrac12+r)\), define \(P=(\tfrac32-r)(\tfrac12+r)^3\). Then

\[
D=\begin{cases}\dfrac{K(P/2r)}{2\pi^2t\sqrt{2r}},&-6t<E<2t,\\[2mm]\dfrac{K(2r/P)}{2\pi^2t\sqrt P},&2t<E<3t.\end{cases}
\]

**Saddle.** Write \(r=\tfrac12+d\), so that \(d\simeq(2t-E)/4t\). In

\[
\ln\frac{P}{2r}=\ln(1-d)+3\ln(1+d)-\ln(1+2d)
\]

the first and second orders cancel, leaving \(-2d^3\). On either side \(1-m\simeq2|d|^3\). The standard limit \(K\simeq\tfrac12\ln[16/(1-m)]\) becomes \(\tfrac32\ln(2/|d|)\), and

\[
D\simeq\frac{3}{4\pi^2t}\ln\frac{8t}{|E-2t|}.
\]

**Lower edge.** With \(z=k^2a^2\), expansion of the cosines gives \(\varepsilon/t=\tfrac32z-\tfrac3{32}z^2\). Inversion gives \(z=\tfrac23(\varepsilon/t)+\tfrac1{36}(\varepsilon/t)^2\). Because \(D\propto dz/d\varepsilon\), \(D=D_\Gamma(1+\varepsilon/12t)\) to first order.

**Upper edge.** Now \(r^2=\varepsilon/4t\) is small. The factors are

\[
P^{-1/2}=\tfrac4{\sqrt3}(1-\tfrac83r+\tfrac{20}3r^2),\qquad K=\tfrac\pi2(1+\tfrac83r+\tfrac{16}9r^2).
\]

The linear terms cancel in the product, leaving \(1+\tfrac43r^2\), so \(D=D_K(1+\varepsilon/3t)\).

## The triangle rule

The reciprocal vectors enclose 120°, so \(\mathbf b_1+\mathbf b_2\) is the short diagonal. Cutting each mesh parallelogram along it gives \(2N^2\) equilateral triangles of side \(h=4\pi/(\sqrt3aN)\). The mesh contains Γ.

In one triangle, sort the corner energies as \(e_1\le e_2\le e_3\) and interpolate linearly. For \(e_1<E<e_2\), the filled region is a small triangle at corner 1. It takes the fractions \((E-e_1)/(e_2-e_1)\) and \((E-e_1)/(e_3-e_1)\) of two sides, and their product is its area fraction. For \(e_2<E<e_3\), the empty region at corner 3 is treated in the same way:

\[
f=\frac{(E-e_1)^2}{(e_2-e_1)(e_3-e_1)},\qquad
f=1-\frac{(e_3-E)^2}{(e_3-e_1)(e_3-e_2)}.
\]

The corresponding DOS contributions are

\[
f'=\frac{2(E-e_1)}{(e_2-e_1)(e_3-e_1)},\qquad
f'=\frac{2(e_3-E)}{(e_3-e_1)(e_3-e_2)}.
\]

Below \(e_1\), \(f=0\); above \(e_3\), \(f=1\). Summing over triangles and dividing by \(2N^2\) gives \(n_N\) and \(D_N\).

## Which values of N avoid false spikes

A triangle with three equal corner energies contributes a delta function. Let \(\eta=2\pi/N\) and take corners \((\alpha,\beta)\), \((\alpha+\eta,\beta)\), \((\alpha+\eta,\beta+\eta)\), where \(\alpha,\beta\) are now mesh phases. Equating energies along two sides and dividing out \(\sin(\eta/2)\) gives

\[
\sin\!\left(\alpha-\tfrac\beta2+\tfrac\eta2\right)\cos\tfrac\beta2=0,\qquad
\cos\tfrac{\alpha+\eta}2\,\sin\!\left(\beta-\tfrac\alpha2\right)=0.
\]

If a cosine vanishes, \(\beta=\pi\) or \(\alpha+\eta=\pi\), which requires even \(N\). The solutions are \((\alpha,\beta)=(\pi-\eta,\pi)\), \((0,\pi)\) and \((\pi-\eta,-\eta)\). Each triangle has an M corner, so its energy is \(2t\). Inversion supplies three triangles of the other orientation. The six together put a false spike of weight \(6/(2N^2)=3/N^2\) on the physical singularity; for \(N=60\) this is 0.00083 states per cell and spin.

If both sines vanish, elimination of \(\alpha\) gives \(3\beta+\eta=2\pi\times\)integer. With \(\beta=2\pi j/N\), \(3j+1\) must be a multiple of \(N\), which is impossible when 3 divides \(N\). Otherwise one triangle of each orientation is flat, centred on K or K′.

Odd multiples of 3 therefore have no flat triangles. Direct counting gives 6, 2, 0 and 8 for \(N=60,61,63,64\). The K result rests on threefold symmetry and carries over to other non-degenerate bands with that symmetry. The M result uses the nearest-neighbour dispersion and need not survive longer-range hopping.

## How the remaining error scales

Expand the band to second order about a triangle's centre. The average of \(q_iq_j\) is \(\delta_{ij}h^2/6\) over the corners and \(\delta_{ij}h^2/24\) over the area. The mean interpolation error is therefore

\[
\overline{\Delta E}=\tfrac12\left(\tfrac{h^2}6-\tfrac{h^2}{24}\right)\nabla_k^2E=\frac{h^2}{16}\nabla_k^2E.
\]

Every hop has length \(a\), so \(\nabla_k^2E=-a^2E\), and

\[
\overline{\Delta E}=-xE,\qquad x=\frac{\pi^2}{3N^2}.
\]

On average, interpolation shrinks the band towards zero energy by the fraction \(x\). If the energy contour samples all positions within the triangles and stays away from singular energies, the leading count error is

\[
n_N(E)-n(E)\simeq n\!\left(\frac E{1-x}\right)-n(E)\simeq x\,E\,D(E).
\]

For \(N=243\), the errors summed over 41 energies from \(-4t\) to \(-2t\) are 1.000 times this prediction.

## What happens at the singular energies

**Band edge.** Six triangles meet at Γ. Their outer corners all lie at \(\Delta=4t(1-\cos\eta)\simeq8\pi^2t/N^2\) above the minimum, and no other triangle has a corner below this. For \(0<\varepsilon<\Delta\),

\[
n_N=\frac{6}{2N^2}\frac{\varepsilon^2}{\Delta^2},\qquad D_N=\frac{6\varepsilon}{N^2\Delta^2}.
\]

The step becomes a ramp. Just below \(\Delta\) it reaches \(6/(N^2\Delta)\simeq3/(4\pi^2t)\), which is \(3\sqrt3/\pi\simeq1.65\) times \(D_\Gamma\). Refinement narrows this overshoot without lowering it. The step must therefore be read from an average over an energy window much wider than \(\Delta\).

**Saddle.** Averaging the logarithmic law over \(2t\pm w\) gives

\[
\overline D(w)=\frac cw\int_0^w\ln\frac{8t}{\varepsilon}\,d\varepsilon=c\left[\ln\frac{8t}{w}+1\right].
\]

The value at \(2t\) itself is finite on an odd mesh. Near M the contour consists of four arms, each contributing \(\int dp/p\) from the mesh scale \(\sim h\) to a fixed distance. The region inside the mesh scale adds a constant, because rescaling \(k\) leaves the DOS of a quadratic two-dimensional band unchanged. The peak thus grows as \(2c\ln N\), and its height measures the mesh.

## Worked example: an n-type channel

Take \(a=4.0\) Å and edge mass \(m=0.20\), rough values in the regime of monolayer InSe, whose electrons are taken at Γ. Matching \(\tfrac32ta^2k^2=k^2/2m\) gives \(t=1/(3ma^2)=0.794\) eV. Then \(D_\Gamma=0.0579\), \(D_K=0.2315\) and \(c=0.0957\), all in states per eV, cell and spin.

**Checking the DOS.** The mesh \(N=483\) is an odd multiple of 3, with \(\Delta=0.27\) meV.

- At \(E/t=-5,-3,0,1,2.5\), the mesh DOS differs from the elliptic formula by at most 0.05 % of the exact value. Closer to the lower edge, between \(-5.95t\) and \(-5.7t\), the pointwise error reaches about 0.3 %.
- Over the lowest 0.159 eV (\(0.2t\)), the mean DOS is \(1.0080D_\Gamma\). The first correction, averaged over the window, predicts \(1+0.2/24=1.0083\).
- Over the highest 0.040 eV (\(0.05t\)), it is \(1.0077D_K\), against \(1+0.05/6=1.0083\). Higher-order terms raise the exact means in these two windows to 1.0084 and 1.0085. Band shrinkage lowers them by 0.0004 and 0.0008, which gives the mesh values.
- Around the saddle, half-windows of 0.0794 and 0.00794 eV give means of 0.5154 and 0.7358 per eV; the law gives 0.5153 and 0.7357. The mesh values yield \(c=(0.7358-0.5154)/\ln10=0.0957\) per eV.
- From \(N=81\) to 243, the DOS at \(2t\) rises from 0.829 to 1.039 per eV. The rise of 0.210 agrees with \(2c\ln3=0.210\).

**Choosing N for the channel.** A density of \(10^{13}\) cm⁻² in two spins fills \(10^{13}A_c/2=0.00693\) states per cell and spin. The parabolic Fermi energy, measured from the edge, is \(\pi n_s/m=0.1197\) eV, where \(n_s\) is the sheet density. Solving for the filling with the exact count gives 0.1189 eV; the mesh counts give:

| \(N\) | Fermi energy (eV) |
|---:|---:|
| 21 | 0.1436 |
| 63 | 0.1225 |
| 483 | 0.1190 |

At \(N=21\) the six triangles at Γ hold only \(3/N^2=0.00680\) states. Nearly all electrons sit on the false ramp, and the Fermi energy is 21 % too high.

On finer meshes the shift at the edge, where \(E=-6t\), applies:

\[
\delta E_F\simeq6tx=\frac{2\pi^2t}{N^2}=\frac{2\pi^2}{3ma^2N^2}.
\]

It predicts 3.9 meV at \(N=63\), where 3.5 meV is found, and 0.07 meV at \(N=483\), as found. The last form equals the general mean error \(h^2\nabla_k^2E/16\) with \(\nabla_k^2E=2/m\), so it also serves other isotropic parabolic edges at a mesh point of this triangulation.

**The real device.** The model's saddle lies 6.35 eV above the edge, where other bands and valleys of a real monolayer intervene; it tests the algorithm and does not predict an InSe feature. Nor could a gate reach it. The factorization

\[
E-2t=-8t\cos\tfrac{\theta_1}2\cos\tfrac{\theta_2}2\cos\tfrac{\theta_1-\theta_2}2
\]

shows that the \(2t\) contour is the hexagon joining the M points, which encloses 3/4 of the zone. Filling it takes \(1.5/A_c=1.08\times10^{15}\) cm⁻². With one gate and a dielectric of permittivity 18, roughly that of HfO₂, the field \(en_s/(\epsilon_0\epsilon_r)\) would be 109 MV/cm, far beyond a breakdown field of several MV/cm. At the operating density it is 1.0 MV/cm.

Near the edge, the neglected effects have these sizes:

- **Nonparabolicity.** The lattice term \(E_F/12t\) raises the DOS by 1.3 %. For a second estimate, take two bands with edges at \(\pm E_g/2\) and a coupling \(vk\) that alone sets the mass. The upper band, measured from its edge, obeys \(E(E+E_g)=v^2k^2\). With \(v^2=E_g/(2m)\) this is \(E(1+E/E_g)=k^2/2m\), hence a DOS factor \(1+2E/E_g\). For a rough gap of 2.5 eV and the same density, \(E_F\) falls to 0.114 eV, where the increase is 9 %.
- **Temperature.** For a constant DOS, \(\mu=k_BT\ln(e^{E_F/k_BT}-1)\). At 300 K this lowers the chemical potential by 0.3 meV; with the rising two-band DOS above, the shift is 1.1 meV. Both are small, although occupation is smeared over \(k_BT=26\) meV.
- **Scattering.** A rough mobility \(\mu_e=100\) cm²/Vs gives \(\hbar/\tau=\hbar e/(m\mu_e)=0.058\) eV, with \(m\) the dimensional mass and the transport time taken as the lifetime. This is half the Fermi energy, so the real band edge is far from a sharp step.
- **Exchange.** Integrating the Coulomb interaction over the Fermi disc from a point on its rim gives \(\mu_x=-2k_F/(\pi\kappa)\), with \(k_F=\sqrt{2\pi n_s}\). Its derivative reduces \(d\mu/dn_s\) by the fraction \(2m/(\pi\kappa k_F)\). For \(\kappa=11\), the mean of 18 and 3.9 (SiO₂ below), this is 28 % of the band value. Correlation and screening by the gate metal are left out. So is the layer's own polarizability: an interaction \(2\pi/[q(\kappa+r_0q)]\) with \(r_0=2\) to 4 nm lowers the figure to 23 to 19 %. The permittivities used are static; with a mean near the optical value of about 3 and \(r_0=4\) nm, the figure is about 40 %. The estimate fixes only the order of magnitude.

## Guidance

For a Γ-centred mesh and this band, take \(N\) as an odd multiple of 3. For an error \(\delta E_F\) in a small electron pocket at Γ, start from

\[
N\gtrsim\pi\sqrt{2t/\delta E_F},
\]

and confirm that \(\Delta=8\pi^2t/N^2\ll E_F\). In the example, this estimate gives \(N\gtrsim125\) for 1 meV; the actual shift oscillates about the estimate, deviating by up to 14 % on the suitable meshes from \(N=63\) to 303. The next suitable value is 129, for which \(\Delta\simeq4\) meV.

Plot the DOS as count differences over energy bins much wider than \(\Delta\). At a saddle, compare window averages, or the slope against \(\ln w\), between meshes. The peak height does not converge. Since scattering and exchange alter this channel's response far more than a 1 meV mesh error, refinement beyond that serves numerical comparison rather than device accuracy.
